**Extraction from a textured slab: rate balance, ray tracing and device losses**

The program tests \(\eta=1/(1+4n^2\alpha L)\), where \(\eta\) is the fraction of emitted photons that escapes, \(n\) the refractive index, \(\alpha\) the absorption coefficient and \(L\) the thickness. It asserts that this formula agrees with escape counts from randomly sampled photon positions and directions. Ray tracing tests the separate formulas for randomisation at the front surface only, including Fresnel reflection, and the rate estimate for an imperfect mirror. Further assertions cover the angular averages, edge losses in a uniformly mixed chip, re-emission and Drude free-carrier absorption. For \(n=3.5\), \(L=100\ \mu\mathrm{m}\) and \(\alpha=0.1\ \mathrm{cm^{-1}}\), the output gives 95.33% for fully randomised light and 95.04% for surface-only randomisation. A mirror reflectance of 0.98 lowers the rate-balance result to 77.3%. The edge figures assume that light mixes across the whole chip, which texture alone does not ensure at a width of 10 mm.

## Check in Python

```python
"""Light extraction from a textured slab with a rear mirror.

Result under test: eta = 1/(1 + 4 n^2 alpha L) for a uniform isotropic photon gas.
n: refractive index; alpha: absorption coefficient; L: slab thickness;
eta: fraction of emitted photons that escapes into air through the front.
A second model randomises rays only at the front surface. It uses
t = survival over one round trip and e = escape probability per front visit.
Lengths in the sampling routines are in units of L; aL means alpha*L.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expn

rng = np.random.default_rng(2024)

# Inputs
n = 3.5
thickness_cm = 100e-4
alpha = 0.1                  # 1/cm
wavelength = 1170e-9         # m, long-wavelength tail of silicon emission
chip_width_cm = 1.0
mirror_R = 0.98
recycle_q = 0.1
aL = alpha * thickness_cm
e_cone = 1 / n**2
cos_c = np.sqrt(1 - e_cone)


def eta_rate(index, absorb, extra=0.0, trans=1.0):
    """Rate balance; extra = other loss probability per front strike."""
    return 1 / (1 + index**2 * (4 * absorb + extra) / trans)


def eta_surface(index, absorb, trans=1.0, depleted=False):
    """Randomisation at the front surface only, lossless mirror."""
    e = trans / index**2
    first = (1 - 2 * expn(3, 2 * absorb)) / (4 * absorb)
    stretch = np.sqrt(1 - 1 / index**2) if depleted else 1.0
    t = 2 * expn(3, 2 * absorb / stretch)
    return first * e / (1 - (1 - e) * t)


def fresnel_T(sin2, index):
    """Unpolarised transmittance from inside, for sin^2 below 1/index^2."""
    ci = np.sqrt(1 - sin2)
    ct = np.sqrt(np.maximum(0, 1 - index**2 * sin2))
    rs = (index * ci - ct) / (index * ci + ct)
    rp = (ci - index * ct) / (ci + index * ct)
    return 1 - (rs**2 + rp**2) / 2


def trace(index, absorb, R=1.0, depleted=False, fresnel=False, count=400000):
    """Follow rays; absorption and mirror loss are carried as weights."""
    depth = rng.random(count)
    mu = rng.uniform(-1, 1, count)
    path = np.where(mu > 0, depth, 2 - depth) / np.abs(mu)
    weight = np.exp(-absorb * path) * np.where(mu > 0, 1.0, R)
    escaped = 0.0
    while weight.size:
        sin2 = rng.random(weight.size)      # Lambertian direction
        out = sin2 < 1 / index**2
        if fresnel:
            out &= rng.random(weight.size) < fresnel_T(sin2, index)
        escaped += weight[out].sum()
        weight = weight[~out]
        back = sin2[~out] if depleted else rng.random(weight.size)
        weight = weight * R * np.exp(-2 * absorb / np.sqrt(1 - back))
    return escaped / count


# Angular averages from their definitions
theta_c = np.arcsin(1 / n)
strike_share = quad(lambda x: 2 * np.sin(x) * np.cos(x), 0, theta_c)[0]
assert abs(strike_share - e_cone) < 1e-10
mean_trip = quad(lambda x: 2 * np.sin(x) * np.cos(x) * 2 / np.cos(x),
                 0, np.pi / 2)[0]
assert abs(mean_trip - 4) < 1e-9
flat_share = 1 - cos_c
assert abs(quad(np.sin, 0, theta_c)[0] - flat_share) < 1e-10

# Photon gas: random positions and directions, one step of length L
samples, width = 4000000, chip_width_cm / thickness_cm
uz = rng.uniform(-1, 1, samples)
front_out = np.mean((rng.random(samples) + uz > 1) & (uz > cos_c))
edge_hit = edge_out = 0.0
phi = rng.uniform(0, 2 * np.pi, samples)
for wave in (np.cos, np.sin):
    u = np.sqrt(1 - uz**2) * wave(phi)
    place = rng.random(samples) * width + u
    hit = (place > width) | (place < 0)
    edge_hit += np.mean(hit)
    edge_out += np.mean(hit & (np.abs(u) > cos_c))
eta = eta_rate(n, aL)
gas_eta = front_out / (front_out + aL)
assert abs(gas_eta - eta) < 8e-4            # about five standard errors
edge_ratio = 4 * thickness_cm / chip_width_cm
eta_black = eta_rate(n, aL, extra=edge_ratio)
assert abs(front_out / (front_out + aL + edge_hit) - eta_black) < 8e-3
eta_open_front = 1 / (1 + edge_ratio + 4 * n**2 * aL)
assert abs(front_out / (front_out + aL + edge_out) - eta_open_front) < 5e-3
eta_open_total = (1 + edge_ratio) * eta_open_front
gas_total = (front_out + edge_out) / (front_out + edge_out + aL)
assert abs(gas_total - eta_open_total) < 1e-3

# Ray tracing against the surface-only formulas (sampling error near 1e-4)
eta_surf = eta_surface(n, aL)
mc_surf = trace(n, aL)
assert abs(mc_surf - eta_surf) < 6e-4
eta_depl = eta_surface(n, aL, depleted=True)
mc_depl = trace(n, aL, depleted=True)
assert abs(mc_depl - eta_depl) < 6e-4
aL_strong = 1.0 * thickness_cm
assert abs(trace(n, aL_strong) - eta_surface(n, aL_strong)) < 2.5e-3

# Same n^2 alpha L at ten times the index: the two models must approach
gap = abs(eta_surf - eta)
gap_large_n = abs(eta_surface(10 * n, aL / 100) - eta_rate(10 * n, aL / 100))
assert gap_large_n < gap / 10

# Fresnel reflection, averaged inside the cone and over outside directions
T_mean = quad(lambda s: fresnel_T(s, n), 0, e_cone)[0] / e_cone


def outside_T(x):
    ci, ct = np.cos(x), np.sqrt(1 - (np.sin(x) / n)**2)
    rs = (ci - n * ct) / (ci + n * ct)
    rp = (n * ci - ct) / (n * ci + ct)
    return (1 - (rs**2 + rp**2) / 2) * 2 * np.sin(x) * np.cos(x)


assert abs(quad(outside_T, 0, np.pi / 2)[0] - T_mean) < 1e-6
eta_fresnel = eta_rate(n, aL, trans=T_mean)
mc_fresnel = trace(n, aL, fresnel=True)
assert abs(mc_fresnel - eta_surface(n, aL, trans=T_mean)) < 8e-4

# Imperfect mirror; the models differ slightly because of the first flight
eta_mirror = eta_rate(n, aL, extra=1 - mirror_R)
mc_mirror = trace(n, aL, R=mirror_R)
assert abs(mc_mirror - eta_mirror) < 6e-3

# Re-emission of absorbed photons: explicit generations against closed form
eta_recycled = eta / (1 - recycle_q * (1 - eta))
alive, total = 1.0, 0.0
for generation in range(60):
    total += alive * eta
    alive *= (1 - eta) * recycle_q
assert abs(total - eta_recycled) < 1e-12

# Free carriers: Drude permittivity against its high-frequency formula.
# With the static mobility, this can underestimate the absorption in silicon
# several times over at this wavelength.
carriers, mass, mobility = 1e23, 0.26 * const.m_e, 0.07   # SI, rough silicon
omega = 2 * np.pi * const.c / wavelength
gamma = const.e / (mass * mobility)
plasma2 = carriers * const.e**2 / (const.epsilon_0 * mass)
eps = n**2 - plasma2 / (omega * (omega + 1j * gamma))
alpha_fc = 2 * omega / const.c * np.sqrt(eps).imag / 100
alpha_hf = (const.e**3 * wavelength**2 * carriers / (4 * np.pi**2
            * const.epsilon_0 * const.c**3 * n * mass**2 * mobility)) / 100
assert abs(alpha_fc / alpha_hf - 1) < 0.01
eta_fc = eta_rate(n, (alpha + alpha_fc) * thickness_cm)

print(f"index n: {n:.1f}")
print(f"thickness L: {thickness_cm * 1e4:.0f} um")
print(f"absorption alpha: {alpha:.1f} 1/cm")
print(f"alpha L: {aL:.4f}")
print(f"critical angle: {np.degrees(theta_c):.2f} deg")
print(f"escape share per front strike 1/n^2: {e_cone:.5f}")
print(f"mean front visits without loss n^2: {n**2:.2f}")
print(f"mean Lambertian round trip: {mean_trip * thickness_cm * 1e4:.0f} um")
print(f"absorption-to-escape ratio 4 n^2 alpha L: {4 * n**2 * aL:.4f}")
print(f"EXTRACTION, fully randomised: {100 * eta:.2f} %")
print(f"absorbed share: {100 * (1 - eta):.2f} %")
print(f"photon-gas sampling: {100 * gas_eta:.2f} %")
print(f"flat front, cone share with mirror: {100 * flat_share:.2f} %")
print(f"surface-only randomisation, formula: {100 * eta_surf:.2f} %")
print(f"surface-only randomisation, rays: {100 * mc_surf:.2f} %")
print(f"reflected cone empty, formula: {100 * eta_depl:.2f} %")
print(f"reflected cone empty, rays: {100 * mc_depl:.2f} %")
print(f"model gap at n = {n:.1f}: {100 * gap:.3f} percentage points")
print(f"model gap at n = {10 * n:.0f}, same n^2 alpha L: "
      f"{100 * gap_large_n:.4f} percentage points")
print(f"alpha for half extraction: {1 / (4 * n**2 * thickness_cm):.2f} 1/cm")
print(f"extraction at alpha = 1 1/cm: {100 * eta_rate(n, aL_strong):.1f} %")
print(f"mirror reflectance tried: {mirror_R:.2f}")
print(f"mirror loss term n^2(1-R): {n**2 * (1 - mirror_R):.3f}")
print(f"extraction with this mirror, formula: {100 * eta_mirror:.1f} %")
print(f"extraction with this mirror, rays: {100 * mc_mirror:.1f} %")
print(f"mean Fresnel transmittance in cone: {T_mean:.3f}")
print(f"extraction with Fresnel loss, formula: {100 * eta_fresnel:.1f} %")
print(f"extraction with Fresnel loss, rays: {100 * mc_fresnel:.1f} %")
print(f"chip width: {chip_width_cm * 10:.0f} mm")
print(f"edge-to-front area ratio: {edge_ratio:.3f}")
print(f"front extraction, black edges: {100 * eta_black:.1f} %")
print(f"front extraction, open edges: {100 * eta_open_front:.1f} %")
print(f"total extraction, open edges: {100 * eta_open_total:.1f} %")
print(f"re-emission probability q: {recycle_q:.1f}")
print(f"escaped per first photon, recycling: {100 * eta_recycled:.2f} %")
print(f"carrier density: {carriers * 1e-6:.1e} 1/cm3")
print(f"carrier mass: {mass / const.m_e:.2f} electron masses")
print(f"carrier mobility: {mobility * 1e4:.0f} cm2/Vs")
print(f"Drude free-carrier absorption: {alpha_fc:.3f} 1/cm")
print(f"extraction with Drude estimate added: {100 * eta_fc:.1f} %")
print(f"vacuum wavelength: {wavelength * 1e9:.0f} nm")
print(f"wavelengths across slab nL/lambda: "
      f"{n * thickness_cm * 1e-2 / wavelength:.0f}")
print("no test failed")
```

It prints:

```
index n: 3.5
thickness L: 100 um
absorption alpha: 0.1 1/cm
alpha L: 0.0010
critical angle: 16.60 deg
escape share per front strike 1/n^2: 0.08163
mean front visits without loss n^2: 12.25
mean Lambertian round trip: 400 um
absorption-to-escape ratio 4 n^2 alpha L: 0.0490
EXTRACTION, fully randomised: 95.33 %
absorbed share: 4.67 %
photon-gas sampling: 95.35 %
flat front, cone share with mirror: 4.17 %
surface-only randomisation, formula: 95.04 %
surface-only randomisation, rays: 95.04 %
reflected cone empty, formula: 94.86 %
reflected cone empty, rays: 94.86 %
model gap at n = 3.5: 0.289 percentage points
model gap at n = 35, same n^2 alpha L: 0.0070 percentage points
alpha for half extraction: 2.04 1/cm
extraction at alpha = 1 1/cm: 67.1 %
mirror reflectance tried: 0.98
mirror loss term n^2(1-R): 0.245
extraction with this mirror, formula: 77.3 %
extraction with this mirror, rays: 77.5 %
mean Fresnel transmittance in cone: 0.676
extraction with Fresnel loss, formula: 93.2 %
extraction with Fresnel loss, rays: 93.0 %
chip width: 10 mm
edge-to-front area ratio: 0.040
front extraction, black edges: 65.0 %
front extraction, open edges: 91.8 %
total extraction, open edges: 95.5 %
re-emission probability q: 0.1
escaped per first photon, recycling: 95.78 %
carrier density: 1.0e+17 1/cm3
carrier mass: 0.26 electron masses
carrier mobility: 700 cm2/Vs
Drude free-carrier absorption: 0.043 1/cm
extraction with Drude estimate added: 93.4 %
vacuum wavelength: 1170 nm
wavelengths across slab nL/lambda: 299
no test failed
```
